# Retardation and the dipole approximation in hydrogenic ions: verification in Python

```python
"""Retardation in hydrogenic ions: size of k*a and limits of the dipole approximation.

Result under test, for a nonrelativistic electron and a fixed nucleus of charge Z:
  k*a = (3/8) Z alpha for 2p->1s, with a = a0/Z and k = omega/c;
  M(k)/M(0) = (1 + 4 (k a)^2 / 9)^(-2) for the 2p->1s emission amplitude
  M(k) = <1s| exp(-i k.r) eps.p |2p>, with eps perpendicular to k.
The rate factor is the square of this ratio. Lengths in the matrix elements are in
units of a, so the wave number there is the dimensionless product k*a.
The common factor -i*hbar of the momentum operator is dropped.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

alpha = const.fine_structure
bohr = const.physical_constants["Bohr radius"][0]
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
rest_kev = const.m_e * const.c**2 / const.e / 1e3
hbar_c_ev_m = const.hbar * const.c / const.e


# Radial Schroedinger equation in atomic units, on one grid for all Z.
def lowest_radial_state(Z, ell, step=0.005, points=8000):
    r = step * np.arange(1, points + 1)
    diagonal = 1 / step**2 + ell * (ell + 1) / (2 * r**2) - Z / r
    off_diagonal = np.full(points - 1, -0.5 / step**2)
    energy, vector = eigh_tridiagonal(diagonal, off_diagonal,
                                      select="i", select_range=(0, 0))
    density = vector[:, 0]**2
    return energy[0], np.sum(density / r) / np.sum(density)


grid_results = []
for Z in (1, 3):
    energy_1s, inverse_r = lowest_radial_state(Z, 0)
    energy_2p, _ = lowest_radial_state(Z, 1)
    ka_over_za = (energy_2p - energy_1s) / inverse_r / Z
    speed_over_za = np.sqrt(2 * (energy_1s + Z * inverse_r)) / Z
    # The tolerance covers the second-order error of the finite differences.
    assert abs(ka_over_za - 3 / 8) < 5e-4
    assert abs(speed_over_za - 1) < 5e-4
    grid_results.append((Z, ka_over_za, speed_over_za))

# Three-dimensional quadrature: Laguerre in r, Legendre in cos(theta), uniform in phi.
t_nodes, t_weights = np.polynomial.laguerre.laggauss(40)
u_nodes, u_weights = np.polynomial.legendre.leggauss(20)
phi_nodes = 2 * np.pi * np.arange(24) / 24


def space_grid(decay):
    t, u, phi = np.meshgrid(t_nodes, u_nodes, phi_nodes, indexing="ij")
    r = t / decay
    s = np.sqrt(1 - u**2)
    xyz = np.array([r * s * np.cos(phi), r * s * np.sin(phi), r * u])
    weight = (t_weights[:, None, None] * u_weights[None, :, None]
              * (2 * np.pi / 24) * np.exp(t) * r**2 / decay)
    return xyz.reshape(3, -1), r.ravel(), weight.ravel()


def psi_1s(r):
    return np.exp(-r) / np.sqrt(np.pi)


def psi_2s(r):  # normalization cancels in the ratios formed below
    return (1 - r / 2) * np.exp(-r / 2)


def gradient_2p(xyz, r, axis=0):
    g = np.exp(-r / 2) / (4 * np.sqrt(2 * np.pi))
    gradient = -xyz * xyz[axis] * g / (2 * r)
    gradient[axis] += g
    return gradient


def gradient_3p(xyz, r):  # normalization cancels in the ratios formed below
    gradient = xyz * xyz[0] * (-1 / 2 + r / 18) * np.exp(-r / 3) / r
    gradient[0] += (1 - r / 6) * np.exp(-r / 3)
    return gradient


def gradient_3d_xz(xyz, r):
    x, y, z = xyz
    factor = np.sqrt(2 / np.pi) / 81 * np.exp(-r / 3)
    return factor * (np.array([z, 0 * y, x]) - xyz * x * z / (3 * r))


def amplitude(final, gradient, decay, k_vector, polarization, linear_only=False):
    xyz, r, weight = space_grid(decay)
    phase = np.tensordot(k_vector, xyz, axes=1)
    wave = -1j * phase if linear_only else np.exp(-1j * phase)
    derivative = np.tensordot(polarization, gradient(xyz, r), axes=1)
    return np.sum(weight * final(r) * wave * derivative)


x_axis, z_axis = np.array([1.0, 0, 0]), np.array([0, 0, 1.0])
zero = np.zeros(3)


def retardation_ratio(ka):
    return 1 / (1 + 4 * ka**2 / 9)**2


# Oblique emission direction, two polarizations, all three 2p orbitals.
direction = np.array([1.0, 2.0, 2.0]) / 3
pol_a = np.array([2.0, 1.0, -2.0]) / 3
pol_b = np.cross(direction, pol_a)
dipole_2p = amplitude(psi_1s, gradient_2p, 1.5, zero, x_axis)
largest_deviation = 0.0
for ka in (0.1, 0.3, 0.5):
    for polarization in (pol_a, pol_b):
        for axis in range(3):
            value = amplitude(psi_1s, lambda p, r: gradient_2p(p, r, axis),
                              1.5, ka * direction, polarization)
            expected = polarization[axis] * retardation_ratio(ka)
            largest_deviation = max(largest_deviation,
                                    abs(value / dipole_2p - expected))
assert largest_deviation < 1e-8

# Parity: the linear term is absent in 2p->1s and leads in 3d->1s.
linear_2p = amplitude(psi_1s, gradient_2p, 1.5, z_axis, x_axis, True)
dipole_3d = amplitude(psi_1s, gradient_3d_xz, 4 / 3, zero, x_axis)
linear_3d = amplitude(psi_1s, gradient_3d_xz, 4 / 3, z_axis, x_axis, True)
ratio_3d = abs(linear_3d / dipole_2p)
assert abs(linear_2p / dipole_2p) < 1e-10
assert abs(dipole_3d / dipole_2p) < 1e-10
assert abs(ratio_3d - 729 / 2048) < 1e-9


def ka_from_levels(n_initial, n_final, z_alpha):
    return z_alpha / 2 * (1 / n_final**2 - 1 / n_initial**2)


def rate_factor(final, gradient, decay, ka):
    full = amplitude(final, gradient, decay, ka * z_axis, x_axis)
    dipole = amplitude(final, gradient, decay, zero, x_axis)
    return abs(full / dipole)**2


transitions = [("2p-1s", 2, 1, psi_1s, gradient_2p, 3 / 2),
               ("3p-1s", 3, 1, psi_1s, gradient_3p, 4 / 3),
               ("3p-2s", 3, 2, psi_2s, gradient_3p, 5 / 6)]
small = 0.02
coefficients = []
for name, n_i, n_f, final, gradient, decay in transitions:
    ka = ka_from_levels(n_i, n_f, small)
    change = (rate_factor(final, gradient, decay, ka) - 1) / small**2
    assert abs(change) < 1
    coefficients.append((name, ka / small, change))
# The tolerance covers the next order in Z alpha.
assert abs(coefficients[0][2] + 1 / 4) < 1e-3


def rate_2p(z_alpha):
    return rate_factor(psi_1s, gradient_2p, 1.5, ka_from_levels(2, 1, z_alpha))


# Ten-percent thresholds along the 2p->1s sequence.
level = 0.1
za_phase = brentq(lambda za: ka_from_levels(2, 1, za) - level, 0.01, 0.9)
za_rate = brentq(lambda za: rate_2p(za) - (1 - level), 0.01, 0.9)


def line_energy_kev(Z):
    return hartree_ev * Z**2 * (1 / 2 - 1 / 8) / 1e3


energy_phase = line_energy_kev(za_phase / alpha)
energy_rate = line_energy_kev(za_rate / alpha)
root_term = (1 - level)**(-1 / 4) - 1
assert abs(za_rate - 4 * np.sqrt(root_term)) < 1e-7
assert abs(energy_phase / (8 / 3 * level**2 * rest_kev) - 1) < 1e-7
assert abs(energy_rate / (6 * root_term * rest_kev) - 1) < 1e-6

print(f"fine-structure constant alpha = {alpha:.7f}")
print(f"Bohr radius a0 = {bohr * 1e12:.3f} pm")
print(f"Hartree energy = {hartree_ev:.4f} eV")
print(f"electron rest energy = {rest_kev:.3f} keV")
print("Radial grid, 2p-1s: Z, ka/(Z alpha), rms v/(Z alpha c) in 1s")
for Z, ka_ratio, speed_ratio in grid_results:
    print(f"  {Z:2d}  {ka_ratio:.4f}  {speed_ratio:.4f}")
print(f"largest deviation from closed amplitude ratio = {largest_deviation:.1e}")
print(f"3d-1s linear / 2p-1s dipole amplitude, over ka = {ratio_3d:.5f}")
ratio_3d_za = ratio_3d * ka_from_levels(3, 1, 1.0)
print(f"same amplitude ratio, over Z alpha = {ratio_3d_za:.5f}")
print("Transition, ka/(Z alpha), rate change/(Z alpha)^2")
for name, ka_ratio, change in coefficients:
    print(f"  {name}  {ka_ratio:.4f}  {change:.4f}")
print("2p-1s line: Z, a (pm), energy (keV), wavelength (pm), ka, rate loss (%)")
for Z in (1, 10, 37, 79):
    radius = bohr / Z
    energy = line_energy_kev(Z)
    wavelength = 2 * np.pi * hbar_c_ev_m / (energy * 1e3)
    ka = 2 * np.pi * radius / wavelength
    assert abs(ka / (3 * Z * alpha / 8) - 1) < 1e-7
    loss = 100 * (1 - rate_2p(Z * alpha))
    print(f"  {Z:2d}  {radius * 1e12:.3f}  {energy:.4f}  "
          f"{wavelength * 1e12:.2f}  {ka:.5f}  {loss:.4f}")
for label, za, energy in (("phase", za_phase, energy_phase),
                          ("rate", za_rate, energy_rate)):
    print(f"Ten-percent {label} criterion:")
    print(f"  Z alpha = rms v/c = {za:.4f}, (v/c)^2 = {za**2:.4f}")
    print(f"  Z = {za / alpha:.2f}, ka = {ka_from_levels(2, 1, za):.4f}")
    print(f"  photon energy = {energy:.2f} keV")
    print(f"  rate loss from retardation = {100 * (1 - rate_2p(za)):.2f} %")
fixed_energy = level * hbar_c_ev_m / bohr
print(f"hydrogen, free photon energy: ka = 0.1 at {fixed_energy:.1f} eV")
print("tests ok")
```

Printed output:

```
fine-structure constant alpha = 0.0072974
Bohr radius a0 = 52.918 pm
Hartree energy = 27.2114 eV
electron rest energy = 510.999 keV
Radial grid, 2p-1s: Z, ka/(Z alpha), rms v/(Z alpha c) in 1s
   1  0.3750  1.0000
   3  0.3750  0.9999
largest deviation from closed amplitude ratio = 2.3e-15
3d-1s linear / 2p-1s dipole amplitude, over ka = 0.35596
same amplitude ratio, over Z alpha = 0.15820
Transition, ka/(Z alpha), rate change/(Z alpha)^2
  2p-1s  0.3750  -0.2500
  3p-1s  0.4444  -0.2222
  3p-2s  0.0694  -0.0722
2p-1s line: Z, a (pm), energy (keV), wavelength (pm), ka, rate loss (%)
   1  52.918  0.0102  121502.27  0.00274  0.0013
  10  5.292  1.0204  1215.02  0.02737  0.1330
  37  1.430  13.9696  88.75  0.10125  1.8020
  79  0.670  63.6848  19.47  0.21618  7.8944
Ten-percent phase criterion:
  Z alpha = rms v/c = 0.2667, (v/c)^2 = 0.0711
  Z = 36.54, ka = 0.1000
  photon energy = 13.63 keV
  rate loss from retardation = 1.76 %
Ten-percent rate criterion:
  Z alpha = rms v/c = 0.6535, (v/c)^2 = 0.4270
  Z = 89.55, ka = 0.2451
  photon energy = 81.83 keV
  rate loss from retardation = 10.00 %
hydrogen, free photon energy: ka = 0.1 at 372.9 eV
tests ok
```
